# Density-of-states and cyclotron masses of a fourfold-warped hole subband

## Question

I am modelling the lowest hole subband of a (001) quantum well with

$$E(k,\varphi)=\frac{k^2}{2m}\,(1+\delta\cos4\varphi),$$

in atomic units, with hole energy counted upward from the subband edge and $\varphi$ measured from [100]. My exercise says that warping multiplies both the density-of-states mass and the cyclotron mass by $1/\sqrt{1-\delta^2}$.

I tried averaging the inverse mass over angle. The cosine averages to zero, so I get $m$ with no correction at all. Where does the square root come from, and why should a count of states and an orbital period give the same mass? I would also like to know whether I may put this mass into a Drude mobility, and whether the correction matters in a real well, say strained germanium.

## Answer

Your average is taken at fixed $k$, but both masses are properties of a line of fixed energy. On that line $k$ is larger in the directions where the energy rises slowly, so those directions count for more. The quantity to average is $1/(1+\delta\cos4\varphi)$, not its reciprocal.

I take $m>0$ and $|\delta|<1$, with $m$ and $\delta$ independent of energy, and write

$$f(\varphi)=1+\delta\cos4\varphi,\qquad s=\sqrt{1-\delta^2},\qquad \langle X\rangle=\frac1{2\pi}\int_0^{2\pi}X\,d\varphi .$$

Since $f>0$, each ray from the origin crosses the line of energy $E>0$ once, at $k^2=2mE/f$.

### Why the two masses agree

The line encloses the area $A(E)=\tfrac12\int_0^{2\pi}k^2\,d\varphi$. Differentiating at fixed angle gives

$$\frac{dA}{dE}=\int_0^{2\pi}k\,\frac{\partial k}{\partial E}\,d\varphi .$$

**Density of states.** Per unit area of the well and per spin there is one state in each area $4\pi^2$ of $k$ space. Hence $g=(dA/dE)/4\pi^2$. An isotropic band of mass $m_d$ has $A=2\pi m_dE$ and $g=m_d/2\pi$. Equating the two expressions defines

$$m_d=\frac1{2\pi}\frac{dA}{dE}.$$

**Cyclotron motion.** Let a field $B$ point along $z$, and choose units in which a hole of charge $+1$ obeys $\dot{\mathbf k}=\mathbf v\times\mathbf B$, with $\mathbf v=\nabla_{\mathbf k}E$. Then $\dot k_x=v_yB$ and $\dot k_y=-v_xB$, so the polar angle changes at the rate

$$\dot\varphi=\frac{k_x\dot k_y-k_y\dot k_x}{k^2}
=-\frac{B\,\mathbf k\cdot\mathbf v}{k^2}
=-\frac{B}{k}\frac{\partial E}{\partial k}
=-\frac{B}{k\,\partial k/\partial E}.$$

The minus sign gives the sense of rotation. The period is

$$T=\int_0^{2\pi}\frac{d\varphi}{|\dot\varphi|}=\frac1B\int_0^{2\pi}k\,\frac{\partial k}{\partial E}\,d\varphi=\frac1B\frac{dA}{dE}.$$

An isotropic band has $T=2\pi m_c/B$, so $m_c=(dA/dE)/2\pi=m_d$. This equality has not used the form of $f$. The derivation assumes semiclassical motion and a single closed line, crossed once by each ray so that $\varphi$ can label its points.

### Where the square root comes from

For your dispersion $k^2/2=mE/f$, so $k\,\partial k/\partial E=m/f$ and

$$m_d=m_c=m\left\langle\frac1f\right\rangle .$$

Because $|\delta|<1$, the geometric series for $1/f$ converges uniformly in angle and may be averaged term by term:

$$\left\langle\frac1f\right\rangle=\sum_{j=0}^{\infty}(-\delta)^j\langle\cos^j4\varphi\rangle .$$

Write $\cos4\varphi=(e^{4i\varphi}+e^{-4i\varphi})/2$ and expand its $j$th power. Only a term with equally many factors of each exponential survives the average. Odd powers therefore vanish, and for $j=2n$

$$\langle\cos^{2n}4\varphi\rangle=\frac1{4^n}\binom{2n}{n}.$$

The binomial series for $(1-u)^{-1/2}$ has the coefficients

$$\frac{1\cdot3\cdots(2n-1)}{2^n\,n!}=\frac{(2n)!}{4^n(n!)^2}=\frac1{4^n}\binom{2n}{n},$$

which are the same numbers. With $u=\delta^2$,

$$\left\langle\frac1f\right\rangle=\frac1{\sqrt{1-\delta^2}}=\frac1s,
\qquad\boxed{m_d=m_c=\frac{m}{\sqrt{1-\delta^2}}}$$

For small warping the factor is $1+\delta^2/2$. The sign of $\delta$ decides which direction is heavy, but it drops out of these masses: changing it only rotates the line by 45 degrees.

As $|\delta|\to1$ the line grows long arms along the slow directions, and the area and period diverge. For $|\delta|>1$ the energy is negative in some sectors, the line is open, and the formula has no meaning.

### The conductivity mass is different

Take a degenerate gas with a constant relaxation time $\tau$, and define $m_\sigma$ by $\sigma=n\tau/m_\sigma$. With both spins, and with $v_x^2$ replaced by $v^2/2$ because of fourfold symmetry,

$$\frac n{m_\sigma}=2\int\frac{d^2k}{4\pi^2}\,\frac{v^2}{2}\,\delta_{\rm D}(E-E_F),$$

where $\delta_{\rm D}$ is the Dirac delta function. The velocity has a radial part $\partial E/\partial k=kf/m$ and a tangential part $(1/k)\,\partial E/\partial\varphi=kf'/2m$, so

$$v^2=\frac{k^2}{m^2}\left(f^2+\frac{f'^2}{4}\right)
=\frac{2E_F}{mf}\left(f^2+\frac{f'^2}{4}\right)$$

on the Fermi line. The radial integral over the Dirac function supplies $k\,\partial k/\partial E=m/f$. Therefore

$$\frac n{m_\sigma}=\frac{1}{4\pi^2}\int_0^{2\pi}\frac mf\,v^2\,d\varphi
=\frac{E_F}{\pi}\left(1+\frac14\left\langle\frac{f'^2}{f^2}\right\rangle\right).$$

The average of the periodic derivative $(f'/f)'=f''/f-f'^2/f^2$ is zero. Since $f''=-16(f-1)$,

$$\left\langle\frac{f'^2}{f^2}\right\rangle=\left\langle\frac{f''}{f}\right\rangle=-16+\frac{16}{s}.$$

The bracket is thus $4/s-3$. The density is $n=2A/4\pi^2=mE_F/(\pi s)$, and division gives

$$m_\sigma=\frac{m}{4-3s}.$$

Warping lowers this mass, because the tangential velocity adds to the current response. At $\delta=0.3$ the density-of-states and cyclotron factor is 1.048, while the conductivity factor is 0.879. At $\delta=0.5$ they are 1.155 and 0.713. So $m/s$ is not the Drude mass, even within this model. For small warping $m_\sigma/m_d\approx1-2\delta^2$, so the distinction matters at $\delta$ of a few tenths and is below 0.2% at $\delta=0.03$. A relaxation time that varies around the line would change $m_\sigma$ again.

### What the dispersion can describe

Your formula is not the expansion of an isolated subband about $k=0$. An analytic quadratic term has the form $ak_x^2+bk_xk_y+ck_y^2$. A rotation by 90 degrees sends $k_x\to k_y$ and $k_y\to-k_x$, so symmetry requires $a=c$ and $b=0$: the term is isotropic. Fourfold warping can first enter through $k^4\cos4\varphi=k_x^4-6k_x^2k_y^2+k_y^4$. The effective $\delta$ then starts out proportional to $k^2$, and constant $m$ and $\delta$ are a description near one chosen energy.

### A strained germanium well

To obtain $m$ and $\delta$ rather than guess them, I used the four-band Luttinger Hamiltonian with a strain term:

$$H=\frac{\hbar^2}{2m_0}\Big[(\gamma_1+\tfrac52\gamma_2)k^2-2\gamma_2\sum_i k_i^2J_i^2-4\gamma_3\sum_{i<j}\{k_i,k_j\}\{J_i,J_j\}\Big]+\frac{\Delta}{2}\Big(\frac94-J_z^2\Big).$$

Here $m_0$ is the free-electron mass, $J_i$ are spin-3/2 matrices, $\{a,b\}=(ab+ba)/2$ and $k_z=-i\,d/dz$. The last term lifts the light holes ($J_z=\pm\frac12$) by $\Delta$.

The inputs are illustrative model parameters, not measured data, of roughly the size expected for a compressively strained Ge channel between SiGe barriers: $\gamma_1,\gamma_2,\gamma_3=13.4,\,4.2,\,5.7$, $\Delta=0.05$ eV, width 10 nm and $6\times10^{11}$ holes per cm². I diagonalized $H$ in ten sine functions between hard walls. The Fermi energy follows from the condition that the area of the Fermi line equal $2\pi^2$ times the hole density.

This gives $E_F=0.0187$ eV above the subband edge, with Fermi radii $k_{100}=0.19137$ and $k_{110}=0.19708$ nm⁻¹. I keep the extra digits because $\delta$ comes from their small difference. A converged basis moves $k_{110}$ to 0.19709 and leaves $\delta$ and the masses below unchanged at the digits shown. Your law says $k_{100}^2(1+\delta)=k_{110}^2(1-\delta)$, so

$$\delta=\frac{k_{110}^2-k_{100}^2}{k_{110}^2+k_{100}^2}
=\frac{0.03884-0.03662}{0.03884+0.03662}=0.029 .$$

Adding $1/k_{100}^2$ and $1/k_{110}^2$ cancels $\delta$ and gives the reference mass

$$m=\frac{\hbar^2}{E_F\,(k_{100}^{-2}+k_{110}^{-2})}=0.077\,m_0 .$$

The warping factor is $1+\delta^2/2=1.0004$, so $m/s$ is also $0.077\,m_0$. With both spins the density of states is $m/(s\pi\hbar^2)=3.2\times10^{13}$ eV⁻¹ cm⁻², or $3.2\times10^{-3}$ eV⁻¹ Å⁻².

The same subband calculation shows what the simple law misses:

- **Shape.** The mass $\hbar^2A/(2\pi E_F)$, found from the full area, lies 0.05% below $m/s$. That is as large as the 0.04% warping correction, so the two-radius fit cannot resolve the correction here.
- **Nonparabolicity.** The slope $dA/dE$ at the Fermi energy, taken by finite differences, gives $0.089\,m_0$, which is 15% above $m/s$. If the area mass $m_A$ depends on energy, $A\propto m_AE$ makes the slope mass $m_A+E\,dm_A/dE$. The second term is the difference. The slope mass is the one that sets the cyclotron period and the density of states. The velocity integral for the conductivity mass, evaluated on this subband with constant $\tau$, gives $0.088\,m_0$, only 0.3% below the slope mass and 15% above $m/s$.
- **Fading warping.** At one tenth of the Fermi energy $\delta$ is 0.0018, smaller by a factor of 16. The leading $k^2$ law with a parabolic band would give 10, so higher orders already matter at $E_F$.

Real barriers are not hard walls. For a rough barrier height of 0.15 eV, the confinement energy of 0.019 eV and the perpendicular mass $m_0/(\gamma_1-2\gamma_2)=0.2\,m_0$ give a decay length of 1.2 nm. Adding this on each side, with density and strain held fixed, makes the effective width 12.4 nm. In that wider hard-wall well the slope mass rises by about 7%, to $0.095\,m_0$, and $\delta$ becomes 0.039. This shortcut uses only the heavy-hole decay length, and it reproduces the subband edge to about 2% but understates the change in mass. An actual 0.15 eV step, with the same Luttinger parameters in well and barrier, gives a slope mass of $0.107$ to $0.111\,m_0$ (21% to 26% higher) and $\delta=0.045$ to $0.047$, depending on whether the strain term is kept in the barrier. The calculation also omits the split-off band. The hole energy, 0.0375 eV including confinement, is only 13% of a rough split-off energy of 0.29 eV, yet the effect is large: a six-band version of the 10 nm hard-wall well, in which the strain also couples the light holes to the split-off band, gives a slope mass of $0.106\,m_0$ (20% higher) and $\delta=0.069$. With the strain confined to the four $J=\frac32$ states the values are $0.098\,m_0$ and $0.050$. The four-band numbers above illustrate the method and are not predictions for a real well. Inversion-asymmetry spin splitting, interactions and the self-consistent potential are left out too.

The semiclassical picture is reasonable at 1 K and 1 T. The Landau spacing is 0.0013 eV, about one fourteenth of $E_F$, and the thermal energy is smaller still, 0.00009 eV. A rough mobility of $10^5$ cm²/Vs gives a mobility–field product of 10, so a hole turns through about ten radians within a transport time. Whether Landau levels are resolved depends on the quantum lifetime, which can be much shorter: if it is ten times shorter, the corresponding product is only 1. The second subband starts 0.054 eV above the first edge between hard walls, or about 0.037 eV with the finite barrier, and is empty in both cases. At 300 K the thermal energy, 0.026 eV, exceeds this $E_F$, and the degenerate one-subband treatment fails.

In this example, then, the square root is a correct result of the model but a negligible correction. For the six-band $\delta=0.069$ the formula gives only 0.24%. It understates the effect of warping on the cyclotron mass, because $\delta$ grows with energy and the slope $dA/dE$ picks up that growth. Compared with the band averaged over angle at fixed $k$, at the same density, warping raises the slope mass by about 0.4% in the four-band well and 1.7% in the six-band well. That is several times the square-root value, but still small. The energy dependence of the mass, the finite barrier and the split-off band have to be treated first. In the constant-$\delta$ law, warping alone would need $\delta\approx0.5$ to shift the cyclotron mass by 15%, the size of the nonparabolic shift. A well with different strain, width or density needs its own calculation.
